# Does a higher drain current under strain mean a higher mobility?: test program

```python
"""
Result under test: in a 2D-channel transistor a strain-induced rise of the
electron affinity shifts the transfer curve, I_strained(V_G) = I_0(V_G + shift),
so current at one gate voltage rises with no change of mobility.
Symbols: V_G gate voltage (V), chi affinity (eV), n electron density (cm^-2),
F = E_F - E_C (eV), c_num = C/q gate capacitance in electrons/(cm^2 V),
mu mobility (cm^2/Vs), g_m = dI/dV_G. Channel Fermi level = 0.
Material parameters are rough typical values for monolayer MoS2 on HfO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

q = sc.e
T = 300.0
kT = sc.k * T / q
hb2_2m = sc.hbar**2 / (2 * sc.m_e) / q * 1e18      # eV nm^2
eps0 = sc.epsilon_0 / q * 1e-9                     # electrons/(V nm)

mass, degeneracy = 0.5, 4                          # 2 spins x 2 K valleys
t_ox, kappa = 10.0, 18.0                           # nm, relative permittivity
work_gate, chi0 = 4.6, 4.2                         # eV
d_chi, strain = 0.050, 0.01                        # eV, fraction
mu0, width, length, V_D = 30.0, 10.0, 5.0, 0.010   # cm2/Vs, um, um, V
V1, V2 = 0.8, 1.2
c_num = kappa * eps0 / t_ox * 1e14


def fermi_energy(n, m=mass):
    band = degeneracy * m / (4 * np.pi * hb2_2m) * 1e14 * kT
    return kT * np.log(np.expm1(n / band))


def density(V_G, c=c_num, m=mass):
    """Unstrained density from the closed formula."""
    def gap(n):
        return work_gate - chi0 + fermi_energy(n, m) + n / c - V_G
    return brentq(gap, 1e-3, c * (V_G + 1), xtol=1e-3)


# Independent road: finite-difference Poisson equation and sum over k.
x, w = np.polynomial.legendre.leggauss(200)
k = 1.75 * (x + 1)
wk = 1.75 * w
E_k = hb2_2m * k**2 / mass
M, top = 20, 26                                    # sheet node, last node
h = t_ox / M
A = np.zeros((top + 1, top + 1))
A[0, 0] = 1
for i in range(1, top):
    below = kappa if i <= M else 1.0
    above = kappa if i < M else 1.0
    A[i, i - 1:i + 2] = below, -(below + above), above
A[top, top - 1:] = -1, 1                           # no field above channel


def electrons(E_C):
    occ = expit(-(E_C + E_k) / kT)
    return degeneracy * np.sum(wk * k * occ) / (2 * np.pi) * 1e14


def poisson_density(V_G, chi, traps=0.0, fixed=0.0):
    """traps: cm^-2 eV^-1, tied to vacuum level; fixed: positive, cm^-2."""
    def vacuum_level(net):
        b = np.zeros(top + 1)
        b[0] = work_gate - V_G
        b[M] = -net * 1e-14 * h / eps0
        return np.linalg.solve(A, b)[M]

    def residual(net):
        U = vacuum_level(net)
        return electrons(U - chi) + traps * (chi0 - U) - fixed - net
    net = brentq(residual, -2e12, 1e14, xtol=1e-3)
    return electrons(vacuum_level(net) - chi)


def current(n, mu):
    return q * n * mu * width / length * V_D * 1e6     # uA


# Rigid shift, strained side from Poisson, other side from closed formula
for V in (0.5, V1, V2):
    a, b = poisson_density(V, chi0 + d_chi), density(V + d_chi)
    assert abs(a / b - 1) < 1e-6
n0, ns = density(V1), poisson_density(V1, chi0 + d_chi)
rise = ns / n0 - 1

# First-order estimate: its error must fall fourfold when the shift is halved
dv = 1e-4
gm_over_I = (density(V1 + dv) - density(V1 - dv)) / (2 * dv) / n0
estimate = d_chi * gm_over_I
err_full = rise - estimate
err_half = poisson_density(V1, chi0 + d_chi / 2) / n0 - 1 - estimate / 2
assert abs(estimate / rise - 1) < 0.02
assert abs(err_full / err_half - 4) < 0.4

# Far below threshold
sub = poisson_density(0.0, chi0 + d_chi) / poisson_density(0.0, chi0)
assert abs(sub / np.exp(d_chi / kT) - 1) < 1e-3

# Traps tied to the vacuum level enlarge the shift
D_it = 1e12
trap_shift = d_chi * (1 + D_it / c_num)
a = poisson_density(V1, chi0 + d_chi, traps=D_it)
b = poisson_density(V1 + trap_shift, chi0, traps=D_it)
assert abs(a / b - 1) < 1e-6

# Three causes with equal current at V1
extra = 0.030                                      # V, from interface charge
dN = extra * c_num
nC = poisson_density(V1, chi0 + d_chi, fixed=dN)
assert abs(nC / density(V1 + d_chi + extra) - 1) < 1e-6
cases = {
    "A": (mu0, d_chi, 0.0, d_chi),
    "B": (mu0 * ns / n0, 0.0, 0.0, 0.0),
    "C": (mu0 * ns / nC, d_chi, dN, d_chi + extra),
}
I1, I2 = current(n0, mu0), current(density(V2), mu0)
slope0 = (I2 - I1) / (V2 - V1)
VT0 = V1 - I1 / slope0
rows = []
for name, (mu, dc, charge, shift) in cases.items():
    J1 = current(poisson_density(V1, chi0 + dc, fixed=charge), mu)
    J2 = current(poisson_density(V2, chi0 + dc, fixed=charge), mu)
    slope = (J2 - J1) / (V2 - V1)
    found = VT0 - (V1 - J1 / slope)
    # Tolerances: the onset is rounded, so a straight line is approximate
    assert abs(slope / slope0 / (mu / mu0) - 1) < 0.01
    assert abs(found - shift) < 0.1 * shift + 1e-6
    rows.append((name, mu, shift, J1, J2, slope / slope0, found))
assert max(r[3] for r in rows) / min(r[3] for r in rows) - 1 < 1e-6
assert cases["C"][0] < mu0

# Mobility growing with density: pure shift also changes g_m at fixed V_G
p, dg = 0.5, 1e-3


def gm_power(V, chi):
    up, down = poisson_density(V + dg, chi), poisson_density(V - dg, chi)
    return (up**(1 + p) - down**(1 + p)) / (2 * dg)


gm_ratio = gm_power(V1, chi0 + d_chi) / gm_power(V1, chi0)
gm_same_n = gm_power(V1 - d_chi, chi0 + d_chi) / gm_power(V1, chi0)
assert abs(gm_ratio / (ns / n0)**p - 1) < 0.01
assert abs(gm_same_n - 1) < 1e-5

# Same affinity change on a thick oxide at the same density
c_thick = 3.9 * eps0 / 300.0 * 1e14
V_thick = work_gate - chi0 + fermi_energy(n0) + n0 / c_thick
rise_thick = density(V_thick + d_chi, c_thick) / n0 - 1
need = (ns - n0) / c_thick + fermi_energy(ns) - fermi_energy(n0)
assert abs(density(V_thick + need, c_thick) / ns - 1) < 1e-6

# Sizes of neglected effects
xg, wg = np.polynomial.legendre.leggauss(6)
chan = V_D * (xg + 1) / 2
flow0 = sum(wg * [density(V1 - v) for v in chan]) / 2
flow1 = sum(wg * [density(V1 + d_chi - v) for v in chan]) / 2
nu_sub, nu_ox = 0.35, 0.25
geometry = (1 - nu_sub * strain) / (1 + strain) - 1
thin = -nu_ox / (1 - nu_ox) * strain * (1 - nu_sub)
ox_change = density(V1, c_num / (1 + thin)) / n0 - 1
mass_change = density(V1, m=0.95 * mass) / n0 - 1
F0 = fermi_energy(n0)


def q_valley(sep, m_q=0.7):
    ratio = np.log1p(np.exp((F0 - sep) / kT)) / np.log1p(np.exp(F0 / kT))
    return ratio * 6 * m_q / (2 * mass)


R_c = 10.0                                         # kOhm um, both contacts
sheet = 1 / (q * n0 * mu0) / 1e3                   # kOhm per square


def contact_rise(L):
    return (sheet * L + R_c) / (sheet * L + R_c * np.exp(-d_chi / kT)) - 1


V_ox = density(V2) / c_num
barrier, m_ox = 1.5, 0.2
wkb = -2 * t_ox * np.sqrt(m_ox * (barrier - V_ox) / hb2_2m) / np.log(10)

print(f"Temperature {T:.0f} K, kT {kT*1e3:.2f} meV")
print(f"Oxide {t_ox:.0f} nm, relative permittivity {kappa:.0f}")
print(f"Gate capacitance {c_num*q*1e6:.3f} uF/cm2 = {c_num:.3e} e/(cm2 V)")
print(f"Gate work function {work_gate} eV, affinity {chi0} eV")
print(f"Effective mass {mass} m_e, spin-valley degeneracy {degeneracy}")
print(f"Strain {strain*100:.1f} %, affinity rise {d_chi*1e3:.0f} meV")
print(f"Mobility {mu0:.0f} cm2/Vs, W {width:.0f} um, L {length:.0f} um")
print(f"Drain voltage {V_D*1e3:.0f} mV, gate readings {V1} and {V2} V")
print(f"Unstrained density at {V1} V: {n0:.4e} cm^-2, F {F0*1e3:.1f} meV")
print(f"Strained density at {V1} V: {ns:.4e} cm^-2")
print(f"Unstrained current {I1:.4f} uA at {V1} V, {I2:.4f} uA at {V2} V")
print(f"Current rise from shift alone {rise*100:.2f} %")
print(f"g_m/I {gm_over_I:.3f} 1/V, its inverse {1/gm_over_I:.4f} V")
print(f"First-order estimate of rise {estimate*100:.2f} %")
print(f"Error ratio, full to half shift {err_full/err_half:.2f}")
print(f"Current ratio far below threshold {sub:.2f}")
print(f"Unstrained line: slope {slope0:.4f} uA/V, threshold {VT0:.4f} V")
print(f"Case C extra shift {extra*1e3:.0f} mV, charge {dN:.2e} cm^-2")
for name, mu, shift, J1, J2, sr, found in rows:
    print(f"Case {name}: mobility {mu:.2f} cm2/Vs, shift {shift*1e3:.0f} mV")
    print(f"  currents {J1:.4f} uA at {V1} V, {J2:.4f} uA at {V2} V")
    print(f"  ratio to unstrained at {V2} V: {J2/I2:.4f}")
    print(f"  slope ratio {sr:.4f}, true mobility ratio {mu/mu0:.4f}")
    print(f"  threshold fall from line {found*1e3:.1f} mV")
print(f"Mobility ~ n^{p}: g_m ratio at same V_G {gm_ratio:.4f}")
print(f"Mobility ~ n^{p}: g_m ratio at same density {gm_same_n:.4f}")
print(f"Mobility ~ n^{p}: current ratio at same V_G {(ns/n0)**(1+p):.4f}")
print(f"300 nm SiO2, same density: V_G {V_thick:.1f} V")
print(f"  rise from affinity, no traps: {rise_thick*100:.3f} %")
print(f"  for the {rise*100:.2f} % rise: shift {need:.2f} V,"
      f" charge {need*c_thick:.2e} cm^-2")
print(f"Rise with finite drain voltage {100*(flow1/flow0-1):.2f} %")
print(f"Change of W/L {geometry*100:.2f} %")
print(f"Density change from thinner oxide {ox_change*100:.2f} %")
print(f"Density change from 5 % lower mass {mass_change*100:.2f} %")
print(f"Shift with vacuum-tied traps {D_it:.0e} /(cm2 eV): {trap_shift*1e3:.1f} mV")
print(f"Q/K population: {q_valley(0.1)*100:.2f} % at 0.1 eV separation,"
      f" {q_valley(0.2)*100:.2f} % at 0.2 eV")
print(f"Sheet resistance {sheet:.1f} kOhm, contacts {R_c:.0f} kOhm um")
print(f"Rise from contacts alone, at most: {contact_rise(length)*100:.1f} % at"
      f" {length:.0f} um, {contact_rise(0.1)*100:.0f} % at 0.1 um")
print(f"Oxide field at {V2} V: {V_ox/t_ox*10:.2f} MV/cm")
print(f"Direct tunnelling, log10 of upper WKB factor {wkb:.1f}")
print("OK")
```

Printed output:

```
Temperature 300 K, kT 25.85 meV
Oxide 10 nm, relative permittivity 18
Gate capacitance 1.594 uF/cm2 = 9.947e+12 e/(cm2 V)
Gate work function 4.6 eV, affinity 4.2 eV
Effective mass 0.5 m_e, spin-valley degeneracy 4
Strain 1.0 %, affinity rise 50 meV
Mobility 30 cm2/Vs, W 10 um, L 5 um
Drain voltage 10 mV, gate readings 0.8 and 1.2 V
Unstrained density at 0.8 V: 4.1723e+12 cm^-2, F -19.4 meV
Strained density at 0.8 V: 4.6366e+12 cm^-2
Unstrained current 0.4011 uA at 0.8 V, 0.7630 uA at 1.2 V
Current rise from shift alone 11.13 %
g_m/I 2.219 1/V, its inverse 0.4506 V
First-order estimate of rise 11.10 %
Error ratio, full to half shift 3.87
Current ratio far below threshold 6.92
Unstrained line: slope 0.9047 uA/V, threshold 0.3567 V
Case C extra shift 30 mV, charge 2.98e+11 cm^-2
Case A: mobility 30.00 cm2/Vs, shift 50 mV
  currents 0.4457 uA at 0.8 V, 0.8087 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.0600
  slope ratio 1.0031, true mobility ratio 1.0000
  threshold fall from line 47.8 mV
Case B: mobility 33.34 cm2/Vs, shift 0 mV
  currents 0.4457 uA at 0.8 V, 0.8479 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.1113
  slope ratio 1.1113, true mobility ratio 1.1113
  threshold fall from line -0.0 mV
Case C: mobility 28.29 cm2/Vs, shift 80 mV
  currents 0.4457 uA at 0.8 V, 0.7886 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.0336
  slope ratio 0.9476, true mobility ratio 0.9431
  threshold fall from line 76.6 mV
Mobility ~ n^0.5: g_m ratio at same V_G 1.0602
Mobility ~ n^0.5: g_m ratio at same density 1.0000
Mobility ~ n^0.5: current ratio at same V_G 1.1715
300 nm SiO2, same density: V_G 58.5 V
  rise from affinity, no traps: 0.086 %
  for the 11.13 % rise: shift 6.47 V, charge 4.65e+11 cm^-2
Rise with finite drain voltage 11.25 %
Change of W/L -1.34 %
Density change from thinner oxide 0.20 %
Density change from 5 % lower mass -0.36 %
Shift with vacuum-tied traps 1e+12 /(cm2 eV): 55.0 mV
Q/K population: 10.66 % at 0.1 eV separation, 0.22 % at 0.2 eV
Sheet resistance 49.9 kOhm, contacts 10 kOhm um
Rise from contacts alone, at most: 3.4 % at 5 um, 133 % at 0.1 um
Oxide field at 1.2 V: 0.80 MV/cm
Direct tunnelling, log10 of upper WKB factor -16.7
OK
```
